# Fitting silica titration data when site density is nearly undetermined: a program that tests the result

```python
"""Identifiability of a silica titration fit.

Result under test: for SiOH <-> SiO- + H+ with site density N, acidity
constant K and Stern capacitance C, low-coverage titration data determine
N*K and 1/C + kT/(e^2 N), while N alone enters only at order (s/N)^2.
s = ionized sites per nm^2 (charge magnitude e*s), a = e^2/(C kT) in nm^2,
x = (ln N, ln K, ln C), N in nm^-2, K in mol/L, C in uF/cm^2.
Potentials are magnitudes in units of kT/e. c = salt in mol/L.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import least_squares, minimize, minimize_scalar
from scipy.special import xlogy

T = 298.15
EPS_R = 78.4
LN10 = np.log(10.0)
E = const.e
KT = const.k * T
EPS = EPS_R * const.epsilon_0
UNIT = E * 1e18 * 100.0          # uC/cm^2 for one charge per nm^2


def number_density(c):
    return c * 1e3 * const.N_A   # ions of one sign per m^3


def gouy_density(c):
    return np.sqrt(8 * EPS * KT * number_density(c)) / E * 1e-18


def stern_slope(lnC):
    return E**2 / (np.exp(lnC) * 0.01 * KT) * 1e18


def diffuse_potential(s, c, diameter=0.0):
    """Point ions, or ions of finite diameter (nm) on a lattice."""
    q = s / gouy_density(c)
    if diameter == 0.0:
        return 2 * np.arcsinh(q)
    nu = 2 * diameter**3 * number_density(c) * 1e-27
    return 2 * np.arcsinh(np.sqrt(np.expm1(2 * nu * q**2) / (2 * nu)))


def ionized(x, pH, c):
    """Solve charge regulation in the logit u of the ionized fraction."""
    N, a, s0 = np.exp(x[0]), stern_slope(x[2]), gouy_density(c)
    target = LN10 * pH + x[1]
    high = target.copy()
    s = N / (1 + np.exp(-high))
    low = target - a * s - 2 * np.arcsinh(s / s0)
    for _ in range(14):
        u = 0.5 * (low + high)
        s = N / (1 + np.exp(-u))
        above = u + a * s + 2 * np.arcsinh(s / s0) > target
        high = np.where(above, u, high)
        low = np.where(above, low, u)
    u = 0.5 * (low + high)
    for _ in range(4):
        s = N / (1 + np.exp(-u))
        value = u + a * s + 2 * np.arcsinh(s / s0) - target
        slope = 1 + (a + 2 / np.hypot(s, s0)) * s * (1 - s / N)
        u = u - value / slope
    return N / (1 + np.exp(-u))


def charge_and_jacobian(x, pH, c):
    s = ionized(x, pH, c)
    N, a = np.exp(x[0]), stern_slope(x[2])
    D = 1 / s + 1 / (N - s) + a + 2 / np.hypot(s, gouy_density(c))
    J = np.column_stack([N / (N - s) / D, 1 / D, a * s / D])
    return UNIT * s, UNIT * J


def rows(x, data, noise, pH, c, count=None):
    """Weighted residuals and Jacobian; count = (ln N, its std)."""
    q, J = charge_and_jacobian(x, pH, c)
    r, J = (data - q) / noise, J / noise
    if count is not None:
        r = np.append(r, (count[0] - x[0]) / count[1])
        J = np.vstack([J, [1 / count[1], 0.0, 0.0]])
    return r, J


def svd_fit(start, data, noise, pH, c, count=None):
    """Gauss-Newton in the directions with singular value above one."""
    x = np.array(start, float)
    r, J = rows(x, data, noise, pH, c, count)
    for _ in range(300):
        U, S, Vt = np.linalg.svd(J, full_matrices=False)
        keep = S > 1.0
        step = Vt[keep].T @ ((U[:, keep].T @ r) / S[keep])
        size = np.linalg.norm(step)
        if size < 1e-8:
            return x, r @ r, int(keep.sum())
        step = step / max(1.0, size)
        while True:
            r_new, J_new = rows(x + step, data, noise, pH, c, count)
            if r_new @ r_new <= (r @ r) * (1 + 1e-10) + 1e-12:
                break
            if np.linalg.norm(step) < 1e-9:
                break
            step = step / 2
        x, r, J = x + step, r_new, J_new
    raise RuntimeError("fit did not converge")


def standard_deviations(J):
    _, S, Vt = np.linalg.svd(J, full_matrices=False)
    return np.sqrt(np.sum((Vt.T / S)**2, axis=1))


def same_invariants(x, N_new):
    """Change N while N*K and 1/C + kT/(e^2 N) stay fixed."""
    N, a = np.exp(x[0]), stern_slope(x[2])
    factor = 1 + (1 / N - 1 / N_new) / a
    return np.array([np.log(N_new), x[1] + np.log(N / N_new),
                     x[2] - np.log(factor)])


def effective_capacitance(x):
    return np.exp(x[2]) / (1 + 1 / (stern_slope(x[2]) * np.exp(x[0])))


def altered_sites(x, pH, c, diameter=0.0, pairing=0.0):
    """Deprotonated sites with finite ions or cation pairing (L/mol)."""
    N, a = np.exp(x[0]), stern_slope(x[2])
    low, high = 0.0, N
    for _ in range(80):
        free = 0.5 * (low + high)
        y = diffuse_potential(free, c, diameter)
        s = free * (1 + pairing * c * np.exp(y))
        if s >= N or (np.log(free / (N - s)) + a * s + y
                      > LN10 * pH + x[1]):
            high = free
        else:
            low = free
    return s


# ---------------- example ----------------
N0, PK0, C0 = 4.6, 7.5, 300.0
truth = np.array([np.log(N0), -LN10 * PK0, np.log(C0)])
salts = np.array([0.001, 0.01, 0.1])
pH_values = np.arange(5.0, 9.01, 0.5)
pH = np.tile(pH_values, len(salts))
c = np.repeat(salts, len(pH_values))
noise = 0.2
ion_diameter, pairing = 0.66, 0.1
clean, J_charge = charge_and_jacobian(truth, pH, c)
a0 = stern_slope(truth[2])

# Diffuse layer: integrate the space charge of a numerical solution.
for d in (0.0, ion_diameter):
    n_nm = number_density(0.1) * 1e-27
    nu = 2 * d**3 * n_nm
    debye = np.sqrt(EPS * KT / (2 * number_density(0.1) * E**2)) * 1e9
    y0 = 3.7

    def density(y):
        return np.sinh(y) / (1 + 2 * nu * np.sinh(y / 2)**2)

    z = np.linspace(0, 15, 400)
    guess = np.vstack([y0 * np.exp(-z), -y0 * np.exp(-z)])
    sol = solve_bvp(lambda t, w: np.vstack([w[1], density(w[0])]),
                    lambda wa, wb: np.array([wa[0] - y0, wb[0]]),
                    z, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    fine = np.linspace(0, 15, 20001)
    layer = 2 * n_nm * debye * simpson(density(sol.sol(fine)[0]), x=fine)
    assert abs(diffuse_potential(layer, 0.1, d) - y0) < 1e-4


# Charge regulation: minimize the free energy, without and with pairing.
def free_energy(free, paired, acidity, salt):
    s = free + paired
    if s >= N0:
        return 1e6
    work = quad(lambda t: diffuse_potential(t, salt), 0, free,
                epsabs=1e-12, epsrel=1e-12)[0]
    mixing = xlogy(free, free) + xlogy(paired, paired)
    mixing += xlogy(N0 - s, N0 - s)
    exchange = -s * LN10 * (acidity - PK0)
    exchange -= paired * np.log(pairing * salt)
    return mixing + exchange + a0 * s**2 / 2 + work


for i in (4, 13, 26):
    best = minimize_scalar(lambda s: free_energy(s, 0.0, pH[i], c[i]),
                           bounds=(1e-6, N0 - 1e-6), method="bounded",
                           options={"xatol": 1e-10})
    assert abs(best.x * UNIT / clean[i] - 1) < 1e-4
    assert abs(altered_sites(truth, pH[i], c[i]) * UNIT
               / clean[i] - 1) < 1e-9
best = minimize(lambda w: free_energy(*np.exp(w), 9.0, 0.1),
                np.log([0.5, 0.2]), method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 2000})
paired_sites = altered_sites(truth, 9.0, 0.1, pairing=pairing)
assert abs(np.exp(best.x).sum() / paired_sites - 1) < 1e-4

# Jacobian and weak-direction formula against finite differences.
h = 1e-4
for k in range(3):
    dx = np.eye(3)[k] * h
    slope = (ionized(truth + dx, pH, c)
             - ionized(truth - dx, pH, c)) * UNIT / (2 * h)
    assert np.max(abs(slope - J_charge[:, k])) < 1e-6 * np.max(clean)
s_true = clean / UNIT
D_true = UNIT / J_charge[:, 1]
weak_signal = UNIT * s_true**2 / (N0 * (N0 - s_true) * D_true)
h = 0.01
up = ionized(same_invariants(truth, N0 * np.exp(h)), pH, c)
down = ionized(same_invariants(truth, N0 * np.exp(-h)), pH, c)
slope = (up - down) * UNIT / (2 * h)
assert np.max(abs(slope - weak_signal)) < 2e-3 * np.max(weak_signal)

# Singular values, weakest vector and lower bound on std(ln N).
J = J_charge / noise
_, S, Vt = np.linalg.svd(J, full_matrices=False)
weak_vector = Vt[2] * np.sign(Vt[2, 0])
v = np.array([1.0, -1.0, -1 / (a0 * N0)])
cosine = weak_vector @ v / np.linalg.norm(v)
std_free = standard_deviations(J)
bound = noise / np.linalg.norm(weak_signal)
assert cosine > 0.98
assert std_free[0] >= bound
std_large = []
for N_big in (100.0, 200.0):
    moved = same_invariants(truth, N_big)
    J_big = charge_and_jacobian(moved, pH, c)[1] / noise
    std_large.append(standard_deviations(J_big)[0])
growth = std_large[1] / std_large[0]
assert abs(growth / 4 - 1) < 0.05

# Fits to one noisy data set.
rng = np.random.default_rng(7)
data = clean + noise * rng.standard_normal(len(clean))
truncated = []
for N_start in (3.0, 30.0):
    start = [np.log(N_start), -LN10 * 7.5, np.log(200.0)]
    truncated.append(svd_fit(start, data, noise, pH, c))
(xa, chi_a, rank_a), (xb, chi_b, rank_b) = truncated
assert rank_a == rank_b == 2 and abs(chi_a - chi_b) < 1
assert abs(xa[0] - xb[0]) > 0.5
assert abs((xa[0] + xa[1]) - (xb[0] + xb[1])) < 0.05
assert abs(effective_capacitance(xa) / effective_capacitance(xb) - 1) < 0.05

count = (np.log(N0), 0.1)
x_count, chi_count, rank_count = svd_fit(
    [np.log(3.0), -LN10 * 7.0, np.log(200.0)], data, noise, pH, c, count)
std_count = standard_deviations(rows(x_count, data, noise, pH, c, count)[1])
other = least_squares(lambda x: rows(x, data, noise, pH, c, count)[0],
                      truth + [0.1, 0.1, -0.1], jac="3-point",
                      xtol=1e-12, ftol=1e-12, gtol=1e-10)
assert rank_count == 3 and np.max(abs(other.x - x_count)) < 1e-4
assert np.all(abs(x_count - truth) < 4 * std_count)

# Noise-free refits with N held at wrong values.
refits = []
for N_held in (3.0, 20.0):
    predicted = same_invariants(truth, N_held)
    x_held = svd_fit([np.log(N_held), truth[1], truth[2]], clean, noise,
                     pH, c, (np.log(N_held), 1e-4))[0]
    misfit = np.max(abs(ionized(x_held, pH, c) * UNIT - clean))
    assert abs(x_held[1] - predicted[1]) < 0.05
    assert abs(x_held[2] - predicted[2]) < 0.05
    assert misfit < noise
    zeta = -diffuse_potential(
        ionized(x_held, np.array([9.0]), 0.01)[0], 0.01) * KT / E * 1e3
    far = ionized(x_held, np.array([10.5]), 0.1)[0] * UNIT
    refits.append((N_held, x_held, predicted, misfit, zeta, far))
window_gap = np.max(abs(ionized(refits[0][1], pH, c)
                        - ionized(refits[1][1], pH, c))) * UNIT
far_gap = abs(refits[0][5] - refits[1][5])
assert far_gap > 5 * window_gap
assert abs(refits[0][4] - refits[1][4]) < 1

# Noise needed for a 10 percent site density, tested by repeated fits.
fine_noise = noise * 0.1 / std_free[0]
samples = []
for _ in range(300):
    trial = clean + fine_noise * rng.standard_normal(len(clean))
    x_trial, _, rank = svd_fit(truth, trial, fine_noise, pH, c)
    assert rank == 3
    samples.append(x_trial)
spread = np.std(samples, axis=0, ddof=1)
expected = std_free * fine_noise / noise
assert np.all(abs(spread / expected - 1) < 0.2)

# Other experimental designs at the same noise.
one_salt = standard_deviations(
    charge_and_jacobian(truth, pH, np.full(len(pH), 0.1))[1] / noise)[0]
wide = np.arange(5.0, 11.01, 0.5)
wide_range = standard_deviations(charge_and_jacobian(
    truth, np.tile(wide, 3), np.repeat(salts, len(wide)))[1] / noise)[0]

# Neglected effects at pH 9 and 0.1 mol/L.
top = clean[-1]
steric = np.array([altered_sites(truth, p, m, diameter=ion_diameter)
                   for p, m in zip(pH, c)]) * UNIT
steric_shift = steric[-1] - top
pair_shift = paired_sites * UNIT - top
solubility, acid_pK, area_per_litre = 2e-3, 9.8, 2000.0
silicate = solubility * 10**(9.0 - acid_pK)
dissolved_shift = silicate * const.N_A * E / area_per_litre * 100
area_shift = 0.05 * top
x_steric = svd_fit(truth, steric, noise, pH, c, (truth[0], 1e-4))[0]
assert abs(steric_shift) > np.max(weak_signal)
y_top = diffuse_potential(top / UNIT, 0.1)


def show(label, x):
    print(f"{label}: N={np.exp(x[0]):.3f} nm^-2, pK={-x[1]/LN10:.3f},"
          f" C={np.exp(x[2]):.1f} uF/cm^2")


print(f"temperature {T} K, relative permittivity {EPS_R}")
show("true parameters", truth)
print("salt levels (mol/L):", *salts)
print(f"pH {pH_values[0]} to {pH_values[-1]}, step 0.5, {len(pH)} points")
print(f"charge noise {noise} uC/cm^2")
print(f"kT/e = {KT/E*1e3:.3f} mV, a = {a0:.4f} nm^2")
for m in salts:
    q9 = clean[(c == m) & (pH == 9.0)][0]
    print(f"pH 9, {m} mol/L: charge -{q9:.3f} uC/cm^2,"
          f" coverage {q9/UNIT/N0:.4f}")
print(f"diffuse potential, pH 9, 0.1 mol/L: {-y_top*KT/E*1e3:.2f} mV")
print("singular values:", *[f"{t:.4g}" for t in S])
print("weakest vector (lnN, lnK, lnC):", *[f"{t:.4f}" for t in weak_vector])
print("predicted v, normalized:", *[f"{t:.4f}" for t in v/np.linalg.norm(v)])
print(f"cosine between them {cosine:.6f}")
print(f"largest weak signal {np.max(weak_signal):.4f} uC/cm^2 per e-fold N")
print(f"std ln N: full {std_free[0]:.3f}, lower bound {bound:.3f}")
print(f"std ln N growth, N 100 to 200 nm^-2: {growth:.4f}")
for label, item in zip(("start N=3", "start N=30"), truncated):
    show("truncated fit, " + label, item[0])
    xf = item[0]
    print(f"  chi2={item[1]:.4f}, rank={item[2]},"
          f" log10(NK)={(xf[0]+xf[1])/LN10:.4f},"
          f" C_eff={effective_capacitance(xf):.2f} uF/cm^2")
print(f"true log10(NK)={(truth[0]+truth[1])/LN10:.4f},"
      f" C_eff={effective_capacitance(truth):.2f} uF/cm^2")
show("fit with 10% site count", x_count)
print(f"  std: lnN {std_count[0]:.4f}, pK {std_count[1]/LN10:.4f},"
      f" lnC {std_count[2]:.4f}; chi2={chi_count:.3f}")
for N_held, xh, xp, misfit, zeta, far in refits:
    show("noise-free refit", xh)
    show("  invariant prediction", xp)
    print(f"  largest misfit {misfit:.5f} uC/cm^2")
    print(f"  diffuse potential pH 9, 0.01 mol/L: {zeta:.3f} mV")
    print(f"  charge at pH 10.5, 0.1 mol/L: -{far:.3f} uC/cm^2")
print(f"gap of refits: window {window_gap:.5f}, pH 10.5 {far_gap:.4f} uC/cm^2")
print(f"noise for 10% in N: {fine_noise:.6f} uC/cm^2")
print("300 fits, std lnN lnK lnC:", *[f"{t:.4f}" for t in spread])
print("linear prediction:", *[f"{t:.4f}" for t in expected])
print(f"std ln N, all points at 0.1 mol/L: {one_salt:.3f}")
print(f"std ln N, pH range 5 to 11: {wide_range:.3f}")
print("neglected effects at pH 9, 0.1 mol/L, change of charge magnitude:")
print(f"  ion diameter {ion_diameter} nm: {steric_shift:+.3f} uC/cm^2")
print(f"  pairing {pairing} L/mol: {pair_shift:+.3f} uC/cm^2")
print(f"  silicic acid {solubility*1e3:.1f} mmol/L, pK {acid_pK},"
      f" {area_per_litre:.0f} m^2/L: {dissolved_shift:+.3f} uC/cm^2")
print(f"  5% area error: {area_shift:.3f} uC/cm^2")
show("point-ion fit to finite-ion data, N held", x_steric)
print("success")
```

Output:

```
temperature 298.15 K, relative permittivity 78.4
true parameters: N=4.600 nm^-2, pK=7.500, C=300.0 uF/cm^2
salt levels (mol/L): 0.001 0.01 0.1
pH 5.0 to 9.0, step 0.5, 27 points
charge noise 0.2 uC/cm^2
kT/e = 25.693 mV, a = 2.0787 nm^2
pH 9, 0.001 mol/L: charge -3.620 uC/cm^2, coverage 0.0491
pH 9, 0.01 mol/L: charge -6.702 uC/cm^2, coverage 0.0909
pH 9, 0.1 mol/L: charge -11.377 uC/cm^2, coverage 0.1544
diffuse potential, pH 9, 0.1 mol/L: -94.51 mV
singular values: 46.12 9.208 0.04596
weakest vector (lnN, lnK, lnC): 0.7070 -0.7014 -0.0900
predicted v, normalized: 0.7052 -0.7052 -0.0737
cosine between them 0.999859
largest weak signal 0.0703 uC/cm^2 per e-fold N
std ln N: full 15.384, lower bound 2.454
std ln N growth, N 100 to 200 nm^-2: 4.0243
truncated fit, start N=3: N=3.716 nm^-2, pK=7.428, C=294.8 uF/cm^2
  chi2=19.5421, rank=2, log10(NK)=-6.8581, C_eff=261.56 uF/cm^2
truncated fit, start N=30: N=11.540 nm^-2, pK=7.918, C=267.6 uF/cm^2
  chi2=19.7120, rank=2, log10(NK)=-6.8556, C_eff=258.04 uF/cm^2
true log10(NK)=-6.8372, C_eff=271.60 uF/cm^2
fit with 10% site count: N=4.594 nm^-2, pK=7.519, C=286.0 uF/cm^2
  std: lnN 0.1000, pK 0.0574, lnC 0.0895; chi2=19.612
noise-free refit: N=3.000 nm^-2, pK=7.317, C=323.3 uF/cm^2
  invariant prediction: N=3.000 nm^-2, pK=7.314, C=317.7 uF/cm^2
  largest misfit 0.00490 uC/cm^2
  diffuse potential pH 9, 0.01 mol/L: -125.575 mV
  charge at pH 10.5, 0.1 mol/L: -21.627 uC/cm^2
noise-free refit: N=20.000 nm^-2, pK=8.137, C=275.0 uF/cm^2
  invariant prediction: N=20.000 nm^-2, pK=8.138, C=277.6 uF/cm^2
  largest misfit 0.00283 uC/cm^2
  diffuse potential pH 9, 0.01 mol/L: -125.535 mV
  charge at pH 10.5, 0.1 mol/L: -21.913 uC/cm^2
gap of refits: window 0.00773, pH 10.5 0.2867 uC/cm^2
noise for 10% in N: 0.001300 uC/cm^2
300 fits, std lnN lnK lnC: 0.1033 0.1025 0.0127
linear prediction: 0.1000 0.0992 0.0127
std ln N, all points at 0.1 mol/L: 11.338
std ln N, pH range 5 to 11: 1.014
neglected effects at pH 9, 0.1 mol/L, change of charge magnitude:
  ion diameter 0.66 nm: -0.700 uC/cm^2
  pairing 0.1 L/mol: +2.134 uC/cm^2
  silicic acid 2.0 mmol/L, pK 9.8, 2000 m^2/L: +1.529 uC/cm^2
  5% area error: 0.569 uC/cm^2
point-ion fit to finite-ion data, N held: N=4.600 nm^-2, pK=7.465, C=241.1 uF/cm^2
success
```
